**Thermal width of an inelastic tunneling peak**

The program tests that a sharp mode of energy W, well above kT, gives a peak in d²I/dV² with a full width at half maximum of about 5.4 kT, where k is the Boltzmann constant and T the common electrode temperature. It asserts that the closed phase-space integral F agrees with direct quadrature over Fermi functions, and that the line shape χ = F″ agrees both with a numerical second derivative and with the convolution of two thermal kernels. For one harmonic mode in two occupations and for a two-level spin, it asserts that the occupation enters only through a prefactor. The width measured on the numerically differentiated current of a 20 meV mode must match the root of the half-height equation; both print as 5.4392 kT, which is 1.969 meV at 4.2 K. Further assertions cover the area, variance and sampled monotonic fall of the line, the narrower line with one cold electrode, and the failure of adding the two kernel widths in quadrature. For a 1 meV mode at the same temperature, the output shows a peak shifted to 1.097 meV and narrowed to 4.596 kT.

## Program and output

```python
# Result under test: the thermal full width at half maximum (FWHM) of an
# inelastic tunneling peak in d2I/dV2 is about 5.4 kT, near 2.0 meV at 4.2 K.
# Symbols: k Boltzmann constant, T temperature, W excitation energy,
# v = eV/kT reduced bias, w = W/kT, f Fermi function, F phase-space integral,
# chi = F'' thermal line shape, K = -f' thermal kernel of one electrode.
# Assumed: flat densities of states, sharp mode, bias-independent occupation.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

STEP = 0.02
ENERGY = np.arange(-9000, 9001) * STEP   # energy grid in units of kT
FILLED = expit(-ENERGY)                  # Fermi function of the source


def phase_space(d, t_ratio=1.0):
    """Integral of f(E)[1-f(E+d)]; t_ratio = drain over source temperature."""
    return STEP * np.dot(FILLED, expit((ENERGY + d) / t_ratio))


def phase_space_closed(d):
    return d / (-np.expm1(-d))


def chi(x):
    u = abs(x) / 2
    if u < 1e-3:
        return (1 - 0.4 * u**2) / 6
    return (u / np.tanh(u) - 1) / (2 * np.sinh(u)**2)


def kernel(y):
    return expit(y) * expit(-y)


def second_derivative(func, x, h=0.05):
    return (-func(x - 2*h) + 16*func(x - h) - 30*func(x)
            + 16*func(x + h) - func(x + 2*h)) / (12 * h**2)


def inelastic_current(v, w, excite, deexcite):
    forward = excite * phase_space(v - w) + deexcite * phase_space(v + w)
    backward = excite * phase_space(-v - w) + deexcite * phase_space(-v + w)
    return forward - backward


def peak_and_width(line, low, high):
    found = minimize_scalar(lambda x: -line(x), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-7})
    top, half = found.x, line(found.x) / 2
    left = brentq(lambda x: line(x) - half, low, top)
    right = brentq(lambda x: line(x) - half, top, high)
    return top, right - left


# Phase-space integral and linear elastic current
for d in (-7.0, -1.3, 0.4, 2.0, 15.0):
    assert abs(phase_space(d) - phase_space_closed(d)) < 1e-9
    assert abs(phase_space(d) - phase_space(-d) - d) < 1e-9

# Line shape: numerical second derivative, and convolution of two kernels
for x in (-4.0, 0.0, 0.7, 2.7, 6.0):
    assert abs(second_derivative(phase_space, x) - chi(x)) < 1e-6
    overlap = STEP * np.dot(kernel(ENERGY), kernel(x - ENERGY))
    assert abs(overlap - chi(x)) < 1e-9
area = 2 * quad(chi, 0, 80, limit=200)[0]
variance = 2 * quad(lambda x: x**2 * chi(x), 0, 80, limit=200)[0]
assert abs(area - 1) < 1e-7
assert abs(variance - 2 * np.pi**2 / 3) < 1e-6
samples = np.array([chi(x) for x in np.linspace(0, 30, 601)])
assert np.all(np.diff(samples) < 0)

# Occupation changes at most the height: bosons (n+1, n), spin (p0, p1)
w_test = 3.0
p_ground = expit(w_test)
for excite, deexcite in ((1.0, 0.0), (3.0, 2.0), (p_ground, 1 - p_ground)):
    for v in (0.8, 3.0, 5.5):
        numeric = second_derivative(
            lambda b: inelastic_current(b, w_test, excite, deexcite), v)
        formula = (excite - deexcite) * (chi(v - w_test) - chi(v + w_test))
        assert abs(numeric - formula) < 2e-6

# Half-height root of the closed line shape
x_half = brentq(lambda x: chi(x) - chi(0) / 2, 0.5, 6)
width_kt = 2 * x_half
assert round(width_kt, 1) == 5.4

# Worked example: width measured on the numerically differentiated current
k_mev = constants.k / constants.e * 1e3
temperature = 4.2
kt = k_mev * temperature
mode = 20.0
w = mode / kt
n_boson = 1 / np.expm1(w)


def measured_line(v):
    return second_derivative(
        lambda b: inelastic_current(b, w, n_boson + 1, n_boson), v)


top, measured_kt = peak_and_width(measured_line, w - 10, w + 10)
assert abs(measured_kt - width_kt) < 1e-4
assert abs(top - w) < 1e-2
width_mev = width_kt * kt
assert round(width_mev, 1) == 2.0

# One very cold electrode leaves the width of a single kernel
single_kt = 4 * np.arccosh(np.sqrt(2))
cold_ratio = 0.05
_, cold_kt = peak_and_width(
    lambda x: second_derivative(lambda d: phase_space(d, cold_ratio), x),
    -10, 10)
assert abs(cold_kt - single_kt) < 0.02
quadrature_kt = np.sqrt(2) * single_kt
assert width_kt - quadrature_kt > 0.3

# Low-energy mode: the mirror peak shifts and narrows the line
low_mode = 1.0
w_low = low_mode / kt
low_top, low_width = peak_and_width(
    lambda v: second_derivative(
        lambda b: inelastic_current(b, w_low, 1.0, 0.0), v), 0.0, w_low + 10)
assert low_top > w_low and low_width < width_kt

hartree_mev = constants.physical_constants["Hartree energy in eV"][0] * 1e3
print(f"Boltzmann constant k = {k_mev:.6f} meV/K")
print(f"temperature T = {temperature:.1f} K")
print(f"thermal energy kT = {kt:.4f} meV")
print(f"mode energy W = {mode:.1f} meV")
print(f"W/kT = {w:.2f} (dimensionless)")
print(f"line height chi(0) = {chi(0):.5f} (dimensionless)")
print(f"line area = {area:.6f} (dimensionless)")
print(f"line variance = {variance:.4f} (kT)^2")
for u in (1.30, 1.35, 1.36, 1.40):
    print(f"chi(2u)/chi(0) at u = {u:.2f}: {chi(2*u)/chi(0):.5f}")
print(f"half-height root u = {x_half/2:.5f} (dimensionless)")
print(f"half-height offset x = {x_half:.4f} kT")
print(f"thermal FWHM, closed line shape = {width_kt:.4f} kT")
print(f"thermal FWHM, measured on current = {measured_kt:.4f} kT")
print(f"thermal FWHM at T = {width_mev:.3f} meV")
print(f"thermal FWHM at T = {width_mev/hartree_mev:.3e} hartree")
print(f"rounded rule 5.4 kT at T = {5.4*kt:.3f} meV")
print(f"single-kernel FWHM = {single_kt:.4f} kT")
print(f"cold-electrode temperature ratio = {cold_ratio:.2f}")
print(f"FWHM with one cold electrode = {cold_kt:.4f} kT")
print(f"two kernel widths in quadrature = {quadrature_kt:.4f} kT")
print(f"low mode energy = {low_mode:.1f} meV")
print(f"low mode W/kT = {w_low:.3f} (dimensionless)")
print(f"low mode peak position = {low_top*kt:.3f} meV")
print(f"low mode FWHM = {low_width:.3f} kT")
print(f"low mode FWHM = {low_width*kt:.3f} meV")
print(f"temperature for 1 meV thermal FWHM = {1/(width_kt*k_mev):.3f} K")
print("no test failed")
```

Printed output:

```
Boltzmann constant k = 0.086173 meV/K
temperature T = 4.2 K
thermal energy kT = 0.3619 meV
mode energy W = 20.0 meV
W/kT = 55.26 (dimensionless)
line height chi(0) = 0.16667 (dimensionless)
line area = 1.000000 (dimensionless)
line variance = 6.5797 (kT)^2
chi(2u)/chi(0) at u = 1.30: 0.52897
chi(2u)/chi(0) at u = 1.35: 0.50470
chi(2u)/chi(0) at u = 1.36: 0.49990
chi(2u)/chi(0) at u = 1.40: 0.48089
half-height root u = 1.35979 (dimensionless)
half-height offset x = 2.7196 kT
thermal FWHM, closed line shape = 5.4392 kT
thermal FWHM, measured on current = 5.4392 kT
thermal FWHM at T = 1.969 meV
thermal FWHM at T = 7.234e-05 hartree
rounded rule 5.4 kT at T = 1.954 meV
single-kernel FWHM = 3.5255 kT
cold-electrode temperature ratio = 0.05
FWHM with one cold electrode = 3.5342 kT
two kernel widths in quadrature = 4.9858 kT
low mode energy = 1.0 meV
low mode W/kT = 2.763 (dimensionless)
low mode peak position = 1.097 meV
low mode FWHM = 4.596 kT
low mode FWHM = 1.663 meV
temperature for 1 meV thermal FWHM = 2.134 K
no test failed
```
